**Light-hole shares of carriers and ballistic modes in p-type germanium**

For spherical parabolic bands with heavy and light masses `mh` = 0.33 and `ml` = 0.043 in units of the free-electron mass, the light share is `ml^1.5/(mh^1.5 + ml^1.5)` = 4.49 percent of the carriers and `ml/(mh + ml)` = 11.53 percent of the ballistic modes. The program asserts that explicit counts of plane-wave states in a box and of transverse states on a contact agree with the density and mode formulas within 1 percent; the counted shares are 4.51 and 11.53 percent. It also asserts that the energy derivative of the one-way particle flux gives the mode number, and that thermal integrals at 300 K leave both shares unchanged. At a hole density of 1e20 cm⁻³ the fully transmitting contact has a resistivity of 7.2e-10 Ω cm². For a [001] contact, a multiband model with rough germanium parameters changes the shares at this density to 5.8 and 9.9 percent, but small changes in these parameters can move the mode share to either side of the spherical value. Its constant-energy surfaces are asserted against the spherical limit, a count of band crossings on a k grid, and an eight-band matrix. For the spherical bands, a WKB estimate for a rough 0.10 eV barrier raises the light-hole share of the current to about 24 percent and the resistivity to 2.7e-9 Ω cm². This estimate keeps heavy and light holes separate in the barrier and omits the image force. Band mixing can remove most of the rise in the light-hole share, and both effects lower the resistivity.

## Verification by program

```python
"""Light-hole shares in a ballistic contact to p-type germanium.

Result under test, for spherical parabolic bands with a common edge:
  carrier share = ml^1.5/(mh^1.5 + ml^1.5),  mode share = ml/(mh + ml).
mh, ml: heavy and light hole masses / free-electron mass.
p: hole density; EF: Fermi energy measured into the valence band;
k: Fermi wavevector; modes: right-moving states per contact area, both spins.
Lengths are in nm and energies in eV inside the program.
Multiband checks use Luttinger parameters g1, g2, g3, split-off energy,
direct gap and the Kane energy of the conduction-valence coupling.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import expit

mh, ml = 0.33, 0.043
masses = np.array([mh, ml])
hb = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/2m0, eV nm^2
g_quantum = sc.e**2 / sc.h                         # siemens per mode
p_cm = 1e20
p = p_cm * 1e-21                                   # nm^-3


def resistivity(modes_per_nm2):
    """Ohm cm^2 for fully transmitted modes."""
    return 1e-14 / (g_quantum * modes_per_nm2)


# ---------- spherical model ----------
carrier_share = ml**1.5 / (mh**1.5 + ml**1.5)
mode_share = ml / (mh + ml)
EF = hb * (3 * np.pi**2 * p / np.sum(masses**1.5))**(2 / 3)
k = np.sqrt(masses * EF / hb)
dens = k**3 / (3 * np.pi**2)
modes = k**2 / (2 * np.pi)
rho0 = resistivity(modes.sum())
assert abs(100 * carrier_share - 4.5) < 0.05
assert abs(100 * mode_share - 11.5) < 0.05

# Explicit state counts: cube of side 300 nm, contact of side 2000 nm.
# Tolerance 1 percent: lattice points near the surface of a finite sphere.
box, side = 300.0, 2000.0
i3 = np.arange(-75, 76)**2
r3 = i3[:, None, None] + i3[None, :, None] + i3[None, None, :]
i2 = np.arange(-500, 501)**2
r2 = i2[:, None] + i2[None, :]
count3 = np.array([2 * np.sum(hb * (2*np.pi/box)**2 * r3 / m < EF)
                   for m in masses])
count2 = np.array([2 * np.sum(hb * (2*np.pi/side)**2 * r2 / m < EF)
                   for m in masses])
assert np.allclose(count3 / box**3, dens, rtol=0.01)
assert np.allclose(count2 / side**2, modes, rtol=0.01)
counted_carriers = count3[1] / count3.sum()
counted_modes = count2[1] / count2.sum()
assert abs(counted_carriers / carrier_share - 1) < 0.01
assert abs(counted_modes / mode_share - 1) < 0.01
per_carrier = (count2[1] / count3[1]) / (count2[0] / count3[0])
speed = 2 * hb * sc.e * 1e-9 * k / masses / sc.hbar   # m/s
assert abs(per_carrier / (speed[1] / speed[0]) - 1) < 0.015


def one_way_flux(energy, m):
    """hbar times particle flux of the forward half of a filled sphere."""
    kf = np.sqrt(m * energy / hb)
    val = dblquad(lambda c, q: q**2 * (2 * hb * q * c / m), 0, kf, 0, 1)[0]
    return 2 * 2 * np.pi * val / (2 * np.pi)**3


for j, m in enumerate(masses):
    step = 1e-3 * EF
    slope = (one_way_flux(EF + step, m) - one_way_flux(EF - step, m))/(2*step)
    assert abs(2 * np.pi * slope / modes[j] - 1) < 1e-5

# ---------- temperature ----------
kT = sc.k * 300 / sc.e
gx, gw = np.polynomial.legendre.leggauss(400)


def thermal(mu):
    """Hole densities and thermally averaged modes at 300 K."""
    n_out, m_out = [], []
    for m in masses:
        top = np.sqrt(m * (max(mu, 0) + 40 * kT) / hb)
        q, w = top * (gx + 1) / 2, top * gw / 2
        f = expit((mu - hb * q**2 / m) / kT)
        n_out.append(np.sum(w * q**2 * f) / np.pi**2)
        window = f * (1 - f) / kT * 2 * hb * q / m
        m_out.append(np.sum(w * q**2 / (2 * np.pi) * window))
    return np.array(n_out), np.array(m_out)


mu300 = brentq(lambda mu: thermal(mu)[0].sum() - p, 0.0, 0.4)
n300, m300 = thermal(mu300)
for mu in (mu300, -0.1):                       # degenerate, then dilute
    nt, mt = thermal(mu)
    assert abs(nt[1] / nt.sum() - carrier_share) < 1e-6
    assert abs(mt[1] / mt.sum() - mode_share) < 1e-6

# ---------- multiband constant-energy surfaces ----------
ge = (13.4, 4.2, 5.7)                          # rough typical values
split, gap, kane = 0.29, 0.80, 26.0            # eV, rough typical values
sphere = ((1/ml + 1/mh)/2, (1/ml - 1/mh)/4, (1/ml - 1/mh)/4)
FAR = 1e4                                      # split-off band removed, eV
eye2 = np.eye(2)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
spin_orbit = (np.eye(6) - sum(np.kron(-1j * eps[a], pauli[a])
                              for a in range(3))) / 3


def with_spin(a):
    """Kronecker product of each 3x3 matrix with the 2x2 identity."""
    out = np.einsum('...ij,ab->...iajb', a, eye2)
    return out.reshape(a.shape[:-2] + (6, 6))


def coefficients(g, removed=0.0):
    g1, g2, g3 = g
    return g1 + 4*g2 - removed, g1 - 2*g2, 6*g3 - removed


def orbital(v, coef):
    """Quadratic-in-k matrix between the three p-like orbitals."""
    L, M, N = coef
    diag = (L - M - N) * v**2 + M * np.sum(v**2, axis=-1, keepdims=True)
    return N * v[..., :, None]*v[..., None, :] + diag[..., None]*np.eye(3)


def surface(E, n, g, delta, ep):
    """k^2 and |v_z/v_r| of all six roots along unit vectors n."""
    coef = coefficients(g, ep * (1/gap - 1/(gap + E)))
    L, M, N = coef
    ez = np.array([0.0, 0.0, 1.0])
    grad = N * (n[:, :, None]*ez + ez[:, None]*n[:, None, :])
    grad = grad + 2 * n[:, 2, None, None] * (
        M * np.eye(3) + (L - M - N) * np.outer(ez, ez))
    ci = with_spin(np.linalg.inv(np.linalg.cholesky(orbital(n, coef))))
    ct = np.swapaxes(ci, 1, 2)
    lam, w = np.linalg.eigh(ci @ (E*np.eye(6) - delta*spin_orbit) @ ct)
    u = ct @ w
    vz = np.einsum('nis,nij,njs->ns', u.conj(), with_spin(grad), u).real
    assert np.all(lam[:, 1] < 0) and np.all(lam[:, 2] > 0)
    return lam / hb, np.abs(vz) / 2


x, wx = np.polynomial.legendre.leggauss(36)
cos_t, wt = (x + 1) / 2, wx / 2
n_phi = 36
phi = (np.arange(n_phi) + 0.5) * np.pi / 2 / n_phi
ct_grid, ph_grid = [a.ravel() for a in np.meshgrid(cos_t, phi, indexing='ij')]
sin_t = np.sqrt(1 - ct_grid**2)
dirs = np.stack([sin_t*np.cos(ph_grid), sin_t*np.sin(ph_grid), ct_grid], 1)
solid = np.repeat(wt, n_phi) * np.pi / 2 / n_phi


def totals(E, g, delta, ep):
    """Densities and z-directed modes, ordered heavy, light; largest k."""
    k2, ratio = surface(E, dirs, g, delta, ep)
    out_n, out_m, largest = [], [], []
    for cols in ([4, 5], [2, 3]):
        q2, r = k2[:, cols], ratio[:, cols]
        out_n.append(8*np.sum(solid[:, None]*q2**1.5/3) / (2*np.pi)**3)
        out_m.append(4*np.sum(solid[:, None]*q2*r) / (2*np.pi)**2)
        largest.append(np.sqrt(q2.max()))
    return np.array(out_n), np.array(out_m), largest


def at_density(dens_nm3, g, delta, ep):
    e = brentq(lambda y: totals(y, g, delta, ep)[0].sum() - dens_nm3,
               1e-4, 0.28, xtol=1e-9)
    n_, m_, top = totals(e, g, delta, ep)
    return e, n_[1]/n_.sum(), m_[1]/m_.sum(), resistivity(m_.sum()), top


# Spherical parabolic limit; tolerance covers the finite split-off energy.
check = at_density(p, sphere, FAR, 0)
assert np.allclose(check[:4], [EF, carrier_share, mode_share, rho0], rtol=1e-3)

cases = [("split-off coupling only", sphere, split, 0),
         ("warping only", ge, FAR, 0),
         ("warping + split-off", ge, split, 0),
         ("same + conduction band", ge, split, kane)]
results = [at_density(p, *case[1:]) for case in cases]
trend = [at_density(d * 1e-21, ge, split, kane) for d in (1e18, 1e19)]


def grid_count(E, band, kmax):
    """Density and modes of one band by diagonalization on a k grid."""
    nt, nz = 36, 81
    kt = (np.arange(nt) + 0.5) * kmax / nt
    kz = np.linspace(0, kmax, nz)
    v = np.stack(np.meshgrid(kt, kt, kz, indexing='ij'), -1)
    h = hb*with_spin(orbital(v, coefficients(ge))) + split*spin_orbit
    inside = (np.linalg.eigvalsh(h)[..., band] < E).astype(float)
    area = (kmax / nt)**2
    volume = np.sum(np.trapezoid(inside, kz, axis=-1)) * area \
        if hasattr(np, 'trapezoid') else \
        np.sum(np.trapz(inside, kz, axis=-1)) * area
    crossings = np.sum(np.abs(np.diff(inside, axis=-1))) * area
    return 2*8*volume/(2*np.pi)**3, 2*4*crossings/(2*np.pi)**2


# Tolerance 3 percent: finite k grid near the edges of the surfaces.
e6, top6 = results[2][0], results[2][4]
n6, m6, _ = totals(e6, ge, split, 0)
for j, band in enumerate((0, 2)):
    n_grid, m_grid = grid_count(e6, band, 1.03 * top6[j])
    assert abs(n_grid / n6[j] - 1) < 0.03
    assert abs(m_grid / m6[j] - 1) < 0.03

# The folded conduction band must agree with the full eight-band matrix.
e8 = results[3][0]
n_test = np.array([[0.3, 0.5, np.sqrt(1 - 0.34)]])
roots = surface(e8, n_test, ge, split, kane)[0][0]
for q2 in (roots[2], roots[4]):
    v = np.sqrt(q2) * n_test[0]
    h8 = np.zeros((8, 8), complex)
    h8[:2, :2] = -gap * eye2
    h8[:2, 2:] = np.kron(1j * np.sqrt(kane * hb) * v[None, :], eye2)
    h8[2:, :2] = h8[:2, 2:].conj().T
    h8[2:, 2:] = hb*with_spin(orbital(v, coefficients(ge, kane/gap))) \
        + split*spin_orbit
    assert np.min(np.abs(np.linalg.eigvalsh(h8) - e8)) < 1e-8

# ---------- tunnelling through a depletion barrier (WKB estimate) ----------
barrier, permittivity = 0.10, 16.0             # eV, relative; rough values
bend = barrier + EF
width = np.sqrt(2*permittivity*sc.epsilon_0*bend/(sc.e*p_cm*1e6)) * 1e9


def action(ez, m):
    """Integral of the decay constant for longitudinal energy ez."""
    a2 = ez / bend
    return width * np.sqrt(m*bend/hb) / 2 * (
        np.sqrt(1 - a2) - a2*np.arccosh(1/np.sqrt(a2)))


for m in masses:
    e_test = 0.4 * EF
    direct = quad(lambda s: np.sqrt(max(m*(bend*(1-s/width)**2-e_test)/hb, 0)),
                  0, width*(1 - np.sqrt(e_test/bend)))[0]
    assert abs(direct / action(e_test, m) - 1) < 1e-5
# Modes are uniformly distributed in transverse, hence longitudinal, energy.
ez_nodes = EF * (gx + 1) / 2
trans = np.array([np.sum(gw/2*np.exp(-2*action(ez_nodes, m))) for m in masses])
tunnel_share = modes[1]*trans[1] / np.sum(modes*trans)
rho_tunnel = resistivity(np.sum(modes*trans))

# ---------- output ----------
print("SPHERICAL MODEL, zero temperature")
print(f"masses heavy, light: {mh}, {ml} m0; ratio ml/mh {ml/mh:.4f}")
print(f"(ml/mh)^1.5: {(ml/mh)**1.5:.5f}")
print(f"light share of carriers: {100*carrier_share:.3f} percent")
print(f"light share of modes: {100*mode_share:.3f} percent")
print(f"mode share / carrier share: {mode_share/carrier_share:.3f}")
print(f"modes per carrier, light/heavy: {np.sqrt(mh/ml):.3f}")
print(f"hole density: {p_cm:.1e} cm^-3")
print(f"Fermi energy: {EF:.4f} eV")
print(f"Fermi wavevectors heavy, light: {k[0]:.4f}, {k[1]:.4f} nm^-1")
print(f"densities heavy, light: {dens[0]*1e21:.3e}, {dens[1]*1e21:.3e} cm^-3")
print(f"modes heavy, light: {modes[0]:.4f}, {modes[1]:.4f} nm^-2")
print(f"total modes: {modes.sum():.4f} nm^-2")
print(f"Fermi speeds heavy, light: {speed[0]:.3e}, {speed[1]:.3e} m/s")
print(f"conductance per mode e^2/h: {g_quantum:.5e} S")
print(f"ballistic resistivity: {rho0:.3e} ohm cm^2")
print("EXPLICIT STATE COUNTS")
print(f"box side {box:.0f} nm; contact side {side:.0f} nm")
print(f"states in box heavy, light: {count3[0]}, {count3[1]}")
print(f"modes of contact heavy, light: {count2[0]}, {count2[1]}")
print(f"counted carrier share: {100*counted_carriers:.3f} percent")
print(f"counted mode share: {100*counted_modes:.3f} percent")
print("TEMPERATURE 300 K, same hole density")
print(f"thermal energy: {kT:.5f} eV; Fermi level: {mu300:.4f} eV")
print(f"light share of carriers: {100*n300[1]/n300.sum():.3f} percent")
print(f"light share of modes: {100*m300[1]/m300.sum():.3f} percent")
print(f"ballistic resistivity: {resistivity(m300.sum()):.3e} ohm cm^2")
print("MULTIBAND MODEL, zero temperature, transport along [001]")
print(f"rough Luttinger parameters: {ge[0]}, {ge[1]}, {ge[2]}")
print(f"rough split-off {split} eV, direct gap {gap} eV, Kane {kane} eV")
print("columns: EF eV; carrier %; mode %; resistivity ohm cm^2")
for case, r in zip(cases, results):
    print(f"{case[0]}: {r[0]:.4f}; {100*r[1]:.2f}; {100*r[2]:.2f}; {r[3]:.3e}")
print("last model at other hole densities")
for d, r in zip((1e18, 1e19), trend):
    print(f"{d:.0e} cm^-3: {r[0]:.4f}; {100*r[1]:.2f}; "
          f"{100*r[2]:.2f}; {r[3]:.3e}")
print("TUNNELLING, spherical masses, WKB estimate")
print(f"rough barrier {barrier:.2f} eV; relative permittivity {permittivity}")
print(f"band bending {bend:.4f} eV; depletion width {width:.3f} nm")
print(f"mean transmission heavy, light: {trans[0]:.4f}, {trans[1]:.4f}")
print(f"light share of tunnelling current: {100*tunnel_share:.2f} percent")
print(f"resistivity with barrier: {rho_tunnel:.3e} ohm cm^2")
print("all assertions hold")
```

It prints:

```
SPHERICAL MODEL, zero temperature
masses heavy, light: 0.33, 0.043 m0; ratio ml/mh 0.1303
(ml/mh)^1.5: 0.04704
light share of carriers: 4.492 percent
light share of modes: 11.528 percent
mode share / carrier share: 2.566
modes per carrier, light/heavy: 2.770
hole density: 1.0e+20 cm^-3
Fermi energy: 0.2309 eV
Fermi wavevectors heavy, light: 1.4141, 0.5105 nm^-1
densities heavy, light: 9.551e+19, 4.492e+18 cm^-3
modes heavy, light: 0.3183, 0.0415 nm^-2
total modes: 0.3597 nm^-2
Fermi speeds heavy, light: 4.961e+05, 1.374e+06 m/s
conductance per mode e^2/h: 3.87405e-05 S
ballistic resistivity: 7.175e-10 ohm cm^2
EXPLICIT STATE COUNTS
box side 300 nm; contact side 2000 nm
states in box heavy, light: 2579518, 121882
modes of contact heavy, light: 1273074, 165890
counted carrier share: 4.512 percent
counted mode share: 11.528 percent
TEMPERATURE 300 K, same hole density
thermal energy: 0.02585 eV; Fermi level: 0.2284 eV
light share of carriers: 4.492 percent
light share of modes: 11.528 percent
ballistic resistivity: 7.252e-10 ohm cm^2
MULTIBAND MODEL, zero temperature, transport along [001]
rough Luttinger parameters: 13.4, 4.2, 5.7
rough split-off 0.29 eV, direct gap 0.8 eV, Kane 26.0 eV
columns: EF eV; carrier %; mode %; resistivity ohm cm^2
split-off coupling only: 0.2178; 12.49; 21.45; 6.753e-10
warping only: 0.2224; 4.14; 11.82; 7.543e-10
warping + split-off: 0.1635; 4.96; 8.86; 5.345e-10
same + conduction band: 0.1619; 5.80; 9.87; 5.345e-10
last model at other hole densities
1e+18 cm^-3: 0.0102; 4.22; 11.98; 1.629e-08
1e+19 cm^-3: 0.0448; 4.46; 12.02; 3.408e-09
TUNNELLING, spherical masses, WKB estimate
rough barrier 0.10 eV; relative permittivity 16.0
band bending 0.3309 eV; depletion width 2.419 nm
mean transmission heavy, light: 0.2286, 0.5398
light share of tunnelling current: 23.53 percent
resistivity with barrier: 2.713e-09 ohm cm^2
all assertions hold
```
